**Residual bounds and convergence thresholds for plane-wave bands**

For a Hermitian matrix H and a unit vector x, let ρ be the Rayleigh quotient, r = Hx − ρx the residual, λ the eigenvalue nearest to ρ, and δ the distance from ρ to the other eigenvalues. The program tests |ρ − λ| ≤ ‖r‖²/δ and sin θ ≤ ‖r‖/δ, where θ is the angle between x and the eigenvector of λ. It asserts both bounds on 3000 random Hermitian matrices, along with the factor-two forms that use the eigenvalue gap g when ‖r‖ < g/2, and a bound for groups of levels. Small examples confirm that the constants are sharp, that replacing δ by g fails, and that the energy bound can fail if λ is not the nearest eigenvalue. In a one-dimensional plane-wave model, both bounds are asserted at every iteration of a single-vector minimization, with dense diagonalization as the reference. For tolerances of 10⁻⁶ eV in energy and 10⁻³ in sin θ, the residual threshold is 1.49 × 10⁻³ eV at a gap of 4.46 eV and 3.94 × 10⁻⁵ eV at a gap of 0.079 eV. A constructed mixture of the two close bands passes the first threshold but misses both tolerances.

## Program and output

```python
# Result under test: for Hermitian H, unit vector x, rho = <x|H|x>, r = H x - rho x,
# lam = eigenvalue nearest to rho, delta = distance from rho to the OTHER eigenvalues:
#     |rho - lam| <= |r|^2 / delta      and      sin(angle) <= |r| / delta.
# With gap g = distance from lam to the other eigenvalues, and |r| < g/2:
#     |rho - lam| <= 2 |r|^2 / g        and      sin(angle) <= 2 |r| / g.
# These set residual thresholds for bands of a one-dimensional plane-wave model.
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def pair_data(matrix, vector, target=None):
    """True errors of a trial vector, measured against dense diagonalization."""
    levels, states = np.linalg.eigh(matrix)
    image = matrix @ vector
    rho = np.vdot(vector, image).real
    residual = np.linalg.norm(image - rho * vector)
    if target is None:
        target = int(np.argmin(abs(levels - rho)))
    others = np.delete(levels, target)
    state = states[:, target]
    sine = np.linalg.norm(vector - state * np.vdot(state, vector))
    return dict(rho=rho, r=residual, band=target, lam=levels[target],
                error=abs(rho - levels[target]), sine=sine,
                delta=np.min(abs(others - rho)),
                gap=np.min(abs(others - levels[target])))


def outside_group(matrix, vector, group):
    """Norm of the part of vector outside a group of eigenvectors, and its bound."""
    levels, states = np.linalg.eigh(matrix)
    image = matrix @ vector
    rho = np.vdot(vector, image).real
    residual = np.linalg.norm(image - rho * vector)
    rest = np.delete(np.arange(len(levels)), group)
    part = np.linalg.norm(states[:, rest].conj().T @ vector)
    return part, residual / np.min(abs(levels[rest] - rho))


# ---------- random Hermitian matrices ----------
trials, small_residual = 3000, 0
max_energy_ratio = max_angle_ratio = 0.0
for _ in range(trials):
    a = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    h = (a + a.conj().T) / 2
    levels, states = np.linalg.eigh(h)
    noise = rng.normal(size=6) + 1j * rng.normal(size=6)
    x = states[:, rng.integers(6)] + 10 ** rng.uniform(-3, 0) * noise
    x /= np.linalg.norm(x)
    d = pair_data(h, x)
    max_energy_ratio = max(max_energy_ratio, d["error"] * d["delta"] / d["r"]**2)
    max_angle_ratio = max(max_angle_ratio, d["sine"] * d["delta"] / d["r"])
    # some eigenvalue lies within |r| of rho
    assert d["error"] <= d["r"] * (1 + 1e-7)
    # spectral sums for the mean and the squared residual
    weights = abs(states.conj().T @ x)**2
    assert abs(weights @ (levels - d["rho"])) < 1e-11
    assert abs(weights @ (levels - d["rho"])**2 - d["r"]**2) < 1e-11
    # operator product used in the energy bound, on both sides of lam
    side = 1 if d["rho"] >= d["lam"] else -1
    beta = d["rho"] + side * d["delta"]
    one = np.eye(6)
    product = np.vdot(x, (h - d["lam"] * one) @ ((h - beta * one) @ x)).real
    assert abs(product - d["r"]**2 - (d["rho"] - d["lam"]) * (d["rho"] - beta)) < 1e-10
    assert product > -1e-10
    # forms with the eigenvalue gap
    if d["r"] < d["gap"] / 2:
        small_residual += 1
        assert d["error"] <= 2 * d["r"]**2 / d["gap"] * (1 + 1e-7)
        assert d["sine"] <= 2 * d["r"] / d["gap"] * (1 + 1e-7)
    # group of the two levels nearest to rho
    part, bound = outside_group(h, x, np.argsort(abs(levels - d["rho"]))[:2])
    assert part <= bound * (1 + 1e-7)
assert max_energy_ratio <= 1 + 1e-7 and max_angle_ratio <= 1 + 1e-7
assert small_residual > 100
print(f"random trials: {trials}, of which |r| < g/2: {small_residual}")
print(f"largest error*delta/|r|^2 in trials: {max_energy_ratio:.6f}")
print(f"largest sine*delta/|r| in trials: {max_angle_ratio:.6f}")

# ---------- sharpness, and what fails without the conditions ----------
two = pair_data(np.diag([0.0, 1.0]), np.array([np.cos(0.3), np.sin(0.3)]))
naive_energy = two["error"] * two["gap"] / two["r"]**2
naive_angle = two["sine"] * two["gap"] / two["r"]
assert abs(two["error"] * two["delta"] / two["r"]**2 - 1) < 1e-12
assert naive_energy > 1.01 and naive_angle > 1.01
three = pair_data(np.diag([-1.0, 0.0, 1.0]),
                  np.array([np.sin(0.3) / 2**0.5, np.cos(0.3), np.sin(0.3) / 2**0.5]))
assert abs(three["sine"] * three["delta"] / three["r"] - 1) < 1e-12
far = pair_data(np.diag([0.0, 1.0, 2.0]), np.sqrt([0.0, 0.9, 0.1]), target=0)
assert far["error"] > 1.1 * far["r"]**2 / far["delta"]
print("two levels 0 and 1, angle 0.3 rad:")
print(f"  error*delta/|r|^2 = {two['error'] * two['delta'] / two['r']**2:.6f}")
print(f"  error*g/|r|^2 = {naive_energy:.6f}, sine*g/|r| = {naive_angle:.6f}")
print(f"levels -1,0,1: sine*delta/|r| = {three['sine'] * three['delta'] / three['r']:.6f}")
print(f"levels 0,1,2, target 0 not nearest: error {far['error']:.3f},"
      f" |r|^2/delta {far['r']**2 / far['delta']:.3f}")

# ---------- plane-wave model, energies in eV ----------
lattice = 0.4e-9
v1, v2, cutoff = 0.1, 4.0, 1000.0
g_vector = 2 * np.pi / lattice
unit_kinetic = const.hbar**2 * g_vector**2 / (2 * const.m_e) / const.e
grid = np.arange(64) * lattice / 64
potential = v1 * np.cos(g_vector * grid) + v2 * np.cos(2 * g_vector * grid)


def fourier(q):
    return np.mean(potential * np.exp(-1j * q * g_vector * grid)).real


assert abs(fourier(1) - v1 / 2) < 1e-12 and abs(fourier(-2) - v2 / 2) < 1e-12
assert abs(fourier(0)) < 1e-12 and abs(fourier(3)) < 1e-12


def hamiltonian(k_fraction):
    m = np.arange(-20, 21)
    m = m[unit_kinetic * (m + k_fraction)**2 <= cutoff]
    kinetic = unit_kinetic * (m + k_fraction)**2
    table = {q: fourier(q) if abs(q) <= 3 else 0.0 for q in range(-41, 42)}
    v = np.array([[table[int(i - j)] for j in m] for i in m])
    return np.diag(kinetic) + v, kinetic, m


def thresholds(gap, energy_tol, angle_tol):
    r_energy = np.sqrt(gap * energy_tol / 2) if energy_tol < gap / 2 else energy_tol
    return r_energy, gap * angle_tol / 2


def minimize(matrix, kinetic, start, stop):
    """Single-vector preconditioned minimization; returns the history of true errors."""
    x, previous, history = start, None, []
    for _ in range(400):
        d = pair_data(matrix, x)
        history.append(d)
        # slack covers rounding of the dense diagonalization
        assert d["error"] <= d["r"]**2 / d["delta"] + 1e-9
        assert d["sine"] <= d["r"] / d["delta"] + 1e-9
        if d["r"] <= stop:
            return history
        step = (matrix @ x - d["rho"] * x) / (kinetic + unit_kinetic)
        columns = [x, step / np.linalg.norm(step)]
        if previous is not None:
            columns.append(previous / np.linalg.norm(previous))
        basis, _ = np.linalg.qr(np.array(columns).T)
        _, small = np.linalg.eigh(basis.T @ matrix @ basis)
        new = basis @ small[:, 0]
        new /= np.linalg.norm(new)
        previous = new - x * (x @ new)
        x = new
    raise AssertionError("minimization did not reach the threshold")


energy_tol, angle_tol = 1e-6, 1e-3
crossover = 2 * energy_tol / angle_tol**2
print(f"a = {lattice * 1e9:.1f} nm, V1 = {v1} eV, V2 = {v2} eV, cutoff = {cutoff:.0f} eV")
print(f"hbar^2 G^2/(2 m) = {unit_kinetic:.4f} eV")
print(f"tolerances: energy {energy_tol:.0e} eV, sine of angle {angle_tol:.0e}")
print(f"gap below which the angle condition is stricter: {crossover:.3f} eV")

limit = {}
for name, fraction in (("G/4", 0.25), ("G/2", 0.5)):
    h, kinetic, m = hamiltonian(fraction)
    levels = np.linalg.eigvalsh(h)
    gap = levels[1] - levels[0]
    r_energy, r_angle = thresholds(gap, energy_tol, angle_tol)
    assert (r_angle < r_energy) == (gap < crossover)
    limit[name] = min(r_energy, r_angle)
    start = (m == 0).astype(float)
    history = minimize(h, kinetic, start, limit[name])
    last = history[-1]
    assert last["band"] == 0
    assert last["error"] <= energy_tol and last["sine"] <= angle_tol
    print(f"k = {name}: {len(m)} plane waves")
    print(f"  lowest levels: {levels[0]:.5f}, {levels[1]:.5f}, {levels[2]:.5f} eV")
    print(f"  gap g of band 1: {gap:.5f} eV")
    print(f"  r_E = {r_energy:.4e} eV, r_theta = {r_angle:.4e} eV")
    print(f"  threshold: {limit[name]:.4e} eV = {limit[name] * const.e:.4e} J")
    for level in (1e-1, 1e-2, limit[name]):
        i = next(i for i, d in enumerate(history) if d["r"] <= level)
        d = history[i]
        print(f"  iteration {i}: |r| = {d['r']:.3e} eV, nearest band {d['band'] + 1}")
        print(f"    error {d['error']:.3e} eV, bound {d['r']**2 / d['delta']:.3e} eV")
        print(f"    sine {d['sine']:.3e}, bound {d['r'] / d['delta']:.3e}")

# ---------- the wide-gap threshold used at the narrow gap ----------
h, kinetic, m = hamiltonian(0.5)
levels, states = np.linalg.eigh(h)
angle = 0.5 * np.arcsin(2 * limit["G/4"] / (levels[1] - levels[0]))
mixed = pair_data(h, np.cos(angle) * states[:, 0] + np.sin(angle) * states[:, 1])
assert abs(mixed["r"] / limit["G/4"] - 1) < 1e-6
assert mixed["error"] > energy_tol and mixed["sine"] > angle_tol
print("k = G/2, mixture of bands 1 and 2 at the G/4 threshold:")
print(f"  |r| = {mixed['r']:.4e} eV, error = {mixed['error']:.4e} eV,"
      f" sine = {mixed['sine']:.4e}")

# ---------- group bound for the starting plane wave ----------
plane = (m == 0).astype(float)
single = pair_data(h, plane)
part, bound = outside_group(h, plane, [0, 1])
assert part <= bound and bound < 1 < single["r"] / single["delta"]
print("k = G/2, single plane wave m = 0:")
print(f"  |r| = {single['r']:.4f} eV, one-band bound on sine = "
      f"{single['r'] / single['delta']:.3f}")
print(f"  part outside bands 1 and 2 = {part:.5f}, group bound = {bound:.5f}")

print("finished without a failed check")
```

Running it gives:

```
random trials: 3000, of which |r| < g/2: 1725
largest error*delta/|r|^2 in trials: 0.708761
largest sine*delta/|r| in trials: 0.906050
two levels 0 and 1, angle 0.3 rad:
  error*delta/|r|^2 = 1.000000
  error*g/|r|^2 = 1.095689, sine*g/|r| = 1.046752
levels -1,0,1: sine*delta/|r| = 1.000000
levels 0,1,2, target 0 not nearest: error 1.100, |r|^2/delta 0.900
a = 0.4 nm, V1 = 0.1 eV, V2 = 4.0 eV, cutoff = 1000 eV
hbar^2 G^2/(2 m) = 9.4008 eV
tolerances: energy 1e-06 eV, sine of angle 1e-03
gap below which the angle condition is stricter: 2.000 eV
k = G/4: 21 plane waves
  lowest levels: 0.36145, 4.82065, 15.04817 eV
  gap g of band 1: 4.45919 eV
  r_E = 1.4932e-03 eV, r_theta = 2.2296e-03 eV
  threshold: 1.4932e-03 eV = 2.3923e-22 J
  iteration 2: |r| = 2.906e-02 eV, nearest band 1
    error 3.671e-05 eV, bound 1.893e-04 eV
    sine 2.684e-03, bound 6.516e-03
  iteration 4: |r| = 1.433e-03 eV, nearest band 1
    error 3.991e-08 eV, bound 4.607e-07 eV
    sine 4.850e-05, bound 3.214e-04
  iteration 4: |r| = 1.433e-03 eV, nearest band 1
    error 3.991e-08 eV, bound 4.607e-07 eV
    sine 4.850e-05, bound 3.214e-04
k = G/2: 20 plane waves
  lowest levels: 2.03006, 2.10882, 21.30846 eV
  gap g of band 1: 0.07876 eV
  r_E = 1.9844e-04 eV, r_theta = 3.9380e-05 eV
  threshold: 3.9380e-05 eV = 6.3094e-24 J
  iteration 2: |r| = 6.202e-02 eV, nearest band 1
    error 3.857e-02 eV, bound 9.571e-02 eV
    sine 6.997e-01, bound 1.543e+00
  iteration 6: |r| = 2.428e-03 eV, nearest band 1
    error 2.567e-08 eV, bound 7.483e-05 eV
    sine 1.831e-04, bound 3.082e-02
  iteration 10: |r| = 2.285e-05 eV, nearest band 1
    error 6.644e-12 eV, bound 6.630e-09 eV
    sine 6.801e-07, bound 2.901e-04
k = G/2, mixture of bands 1 and 2 at the G/4 threshold:
  |r| = 1.4932e-03 eV, error = 2.8319e-05 eV, sine = 1.8962e-02
k = G/2, single plane wave m = 0:
  |r| = 2.8293 eV, one-band bound on sine = 8.838
  part outside bands 1 and 2 = 0.11016, group bound = 0.14924
finished without a failed check
```
